# Surface recombination velocity of a passivated wafer with sparse absorbing holes: verification in Python

```python
"""
Result under test: absorbing discs of radius a on a square lattice of pitch p
in an otherwise reflecting surface of a thick wafer give
    S_eff = J / n_ext = (4 D a / p^2) / (1 - 2 C a / (pi p)),
which tends to 4 D a / p^2 for a << p.
D: minority diffusivity; J: mean flux per area into the surface;
n_ext: far linear density profile extrapolated to the surface;
C: minus the regularised lattice sum of 1/R for unit pitch.
The independent road divides each disc into rings of unknown flux and solves
the mixed boundary problem with lateral Fourier modes exp(-G z).
Internal units are SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc, j1

RINGS = 20
SHELL_LIMIT = 500
axis = np.arange(-SHELL_LIMIT, SHELL_LIMIT + 1)
square_norm = (axis[:, None]**2 + axis[None, :]**2).ravel()
counts = np.bincount(square_norm)[:SHELL_LIMIT**2 + 1]
shells = np.nonzero(counts)[0][1:]          # the zero vector is left out
shell_counts = counts[shells]


def ideal_mode(G):
    """Surface density response, times D, to a unit sink of wavenumber G."""
    return 1 / G


def solve_rings(a, p=None, mode=ideal_mode, velocity_over_D=np.inf):
    """Return ring edges and ring fluxes divided by D and far density.

    p=None means one isolated disc. A finite velocity_over_D replaces
    zero density on the disc by flux density = velocity * density.
    """
    edges = a * np.sin(np.linspace(0, np.pi / 2, RINGS + 1))
    areas = np.pi * np.diff(edges**2)
    start = 0.0 if p is None else 2 * np.pi * SHELL_LIMIT / p
    number = 150000
    step = (1.0e4 / a - start) / number
    G = start + (np.arange(number) + 0.5) * step
    weight = step * G / (2 * np.pi)
    if p is not None:                       # discrete modes, then their tail
        G = np.concatenate([2 * np.pi * np.sqrt(shells) / p, G])
        weight = np.concatenate([shell_counts / p**2, weight])
    disc_transform = 2 * np.pi * edges[:, None] * j1(edges[:, None] * G) / G
    ring_mean = np.diff(disc_transform, axis=0) / areas[:, None]
    resistance = (ring_mean * (weight * mode(G))) @ ring_mean.T
    resistance += np.diag(1 / (velocity_over_D * areas))
    return edges, np.linalg.solve(resistance, np.ones(RINGS))


def rate(*args, **kwargs):
    """Total flux into one disc divided by D and by the far density."""
    return solve_rings(*args, **kwargs)[1].sum()


# Lattice constant: split sum against a damped sum minus its integral
near = np.arange(-6, 7)
R = np.hypot(near[:, None], near[None, :]).ravel()
R = R[R > 0]
C = 4 - 2 * np.sum(erfc(np.sqrt(np.pi) * R) / R)
far = np.arange(-250, 251)
R = np.hypot(far[:, None], far[None, :]).ravel()
R = R[R > 0]
damping = 1e-3
C_direct = np.pi**1.5 / np.sqrt(damping) - np.sum(np.exp(-damping * R**2) / R)
assert abs(C - C_direct) < 2e-3             # damping error is linear in damping

# Single disc: total rate and radial distribution of flux
edges, flux = solve_rings(1.0)
single = flux.sum()
assert abs(single / 4 - 1) < 3e-3           # finite number of rings
inside = np.cumsum(flux) / single
assert np.max(np.abs(inside - (1 - np.sqrt(1 - np.minimum(edges[1:], 1)**2)))) < 0.01
print(f"Single disc, solved rate / (D a n): {single:.4f}")
half = np.interp(0.5, inside, edges[1:])
print(f"Radius holding half the flux / a: {half:.3f}")
print(f"Lattice constant C: {C:.6f} (damped sum {C_direct:.4f})")
print(f"Neighbour coefficient 2C/pi: {2 * C / np.pi:.4f}")

# Periodic array over a range of hole sizes
print("a/p; S_eff p/D: solved, sparse law, law with neighbours")
defect = {}
for ratio in (0.02, 0.05, 0.10, 0.20):
    solved = rate(ratio, 1.0)
    sparse = 4 * ratio
    corrected = sparse / (1 - 2 * C * ratio / np.pi)
    print(f"  {ratio:.2f}; {solved:.4f}, {sparse:.4f}, {corrected:.4f}")
    if ratio <= 0.1:
        assert abs(solved / corrected - 1) < 6e-3
    # Subtracting the isolated disc cancels the common ring error
    defect[ratio] = 1 / solved - 1 / rate(ratio) + C / (2 * np.pi)
growth = defect[0.20] / defect[0.10]
assert defect[0.10] > 0 and 3.4 < growth < 4.8
print(f"Growth of resistance remainder when a doubles: {growth:.2f}")

# Example: rough values for a point-contacted p-type silicon wafer
um, cm = 1e-6, 1e-2
a, p, thickness = 5 * um, 250 * um, 400 * um
T, mobility = 300.0, 1100 * cm**2
doping, density = 1e16 / cm**3, 1e13 / cm**3
lifetime = 1e-3
relative_mass, relative_permittivity = 0.27, 11.7
thermal_voltage = const.k * T / const.e
D = mobility * thermal_voltage
print(f"Hole radius: {a/um:.1f} um; pitch: {p/um:.0f} um")
print(f"Wafer thickness: {thickness/um:.0f} um; temperature: {T:.0f} K")
print(f"Electron mobility: {mobility/cm**2:.0f} cm2/Vs")
print(f"Doping: {doping*cm**3:.1e} cm^-3; n_ext: {density*cm**3:.1e} cm^-3")
print(f"Bulk lifetime: {lifetime*1e3:.1f} ms")
print(f"Relative mass: {relative_mass}; permittivity: {relative_permittivity}")
print(f"Thermal voltage: {thermal_voltage*1e3:.2f} mV")
print(f"Diffusivity D: {D/cm**2:.2f} cm2/s")
S_sparse = 4 * D * a / p**2
S_corrected = S_sparse / (1 - 2 * C * a / (np.pi * p))
S_solved = D * rate(a, p) / p**2
assert abs(S_solved / S_corrected - 1) < 4e-3
print(f"S_eff, sparse law: {S_sparse/cm:.2f} cm/s = {S_sparse:.4f} m/s")
print(f"S_eff with neighbours: {S_corrected/cm:.2f} cm/s")
print(f"S_eff, solved: {S_solved/cm:.2f} cm/s")
print(f"Neighbour increase: {100*(S_corrected/S_sparse-1):.2f} %")
current = const.e * S_corrected * density
print(f"Recombination current density: {current*0.1:.4f} mA/cm2")
print(f"Current per hole: {current*p**2*1e9:.1f} nA")

# Collection by thermal motion and the area-weighted estimate
mean_speed = np.sqrt(8 * const.k * T / (np.pi * relative_mass * const.m_e))
contact_velocity = mean_speed / 2
open_fraction = np.pi * a**2 / p**2
S_area = open_fraction * contact_velocity
S_thermal = D * rate(a, p, velocity_over_D=contact_velocity / D) / p**2
extra = 1 / rate(a, velocity_over_D=contact_velocity / D) - 1 / rate(a)
series = D / (np.pi * a**2 * contact_velocity)
assert 0.99 < extra / series < 3            # edge crowding adds a logarithm
assert S_area > 20 * S_solved
print(f"Mean thermal speed: {mean_speed/cm:.2e} cm/s")
print(f"Mean free path 3D/v: {3*D/mean_speed*1e9:.1f} nm")
print(f"Open area fraction: {100*open_fraction:.4f} %")
print(f"Area-weighted velocity estimate: {S_area/cm:.3e} cm/s")
print(f"Its ratio to solved S_eff: {S_area/S_solved:.0f}")
print(f"Change by thermal collection limit: {100*(S_thermal/S_solved-1):.2f} %")

# Bulk recombination, thickness, injection and temperature
diffusion_length = np.sqrt(D * lifetime)
S_bulk = D * rate(a, p, mode=lambda G: 1 / np.sqrt(
    G**2 + 1 / diffusion_length**2)) / p**2
print(f"Diffusion length: {diffusion_length/um:.0f} um")
print(f"Change by bulk recombination: {100*(S_bulk/S_solved-1):.4f} %")
ripple = np.exp(-2 * np.pi * thickness / p)
print(f"Lateral mode left at far side: {ripple:.1e}")
print(f"Injection ratio n_ext/doping: {density/doping:.1e}")
T_hot, mobility_exponent = 330.0, -2.4
hot_change = (T_hot / T)**(1 + mobility_exponent) - 1
print(f"Rough mobility exponent in T: {mobility_exponent}")
print(f"Change of S_eff at {T_hot:.0f} K: {100*hot_change:.1f} %")

# Band bending beside a contact and under a positively charged oxide
permittivity = relative_permittivity * const.epsilon_0
contact_bending = 0.5
depletion = np.sqrt(2 * permittivity * contact_bending / (const.e * doping))
print(f"Depletion width at {contact_bending} V bending: {depletion*1e9:.0f} nm")
print(f"Depletion width / hole radius: {100*depletion/a:.1f} %")
debye = np.sqrt(permittivity * thermal_voltage / (const.e * doping))
print(f"Debye length: {debye*1e9:.1f} nm")


def scaled_slope(u):
    """Debye length times gradient of u = potential / thermal voltage."""
    return np.sqrt(2 * (u + np.expm1(-u)))


def sheet_length(surface_u):
    """Extra electron sheet density divided by the bulk electron density."""
    return debye * quad(lambda u: np.expm1(u) / scaled_slope(u), 0, surface_u)[0]


print("Oxide charge (cm^-2); bending (mV); sheet length (um); S_eff change (%)")
for charge in (5e10 / cm**2, 1e11 / cm**2):
    target = charge / (doping * debye)
    surface_u = brentq(lambda u: scaled_slope(u) - target, 1e-3, 30)
    length = sheet_length(surface_u)

    # Direct Poisson integration from the neutral bulk up to the surface
    def reached(s, y):
        return y[1] - target
    reached.terminal = True
    tiny = 1e-5
    path = solve_ivp(lambda s, y: [y[1], -np.expm1(-y[0]), np.expm1(y[0])],
                     (0, 60), [tiny, tiny, tiny], events=reached,
                     rtol=1e-9, atol=1e-12)
    assert path.status == 1
    assert abs(path.y[0, -1] / surface_u - 1) < 1e-3
    assert abs(path.y[2, -1] * debye / length - 1) < 1e-3

    S_sheet = D * rate(a, p, mode=lambda G: 1 / (G * (1 + length * G))) / p**2
    print(f"  {charge*cm**2:.1e}; {surface_u*thermal_voltage*1e3:.1f}; "
          f"{length/um:.3f}; {100*(S_sheet/S_solved-1):.1f}")
critical_u = brentq(lambda u: sheet_length(u) - a, 0.1, 15)
critical_charge = doping * debye * scaled_slope(critical_u)
assert density * a < 0.1 * critical_charge  # small charge, yet it shortens the sheet length by about a fifth
print(f"Oxide charge for sheet length = a (limit of few electrons): {critical_charge*cm**2:.2e} cm^-2")
print("verified")
```

Output:

```
Single disc, solved rate / (D a n): 3.9985
Radius holding half the flux / a: 0.865
Lattice constant C: 3.900265 (damped sum 3.9000)
Neighbour coefficient 2C/pi: 2.4830
a/p; S_eff p/D: solved, sparse law, law with neighbours
  0.02; 0.0841, 0.0800, 0.0842
  0.05; 0.2282, 0.2000, 0.2283
  0.10; 0.5305, 0.4000, 0.5321
  0.20; 1.5400, 0.8000, 1.5892
Growth of resistance remainder when a doubles: 4.08
Hole radius: 5.0 um; pitch: 250 um
Wafer thickness: 400 um; temperature: 300 K
Electron mobility: 1100 cm2/Vs
Doping: 1.0e+16 cm^-3; n_ext: 1.0e+13 cm^-3
Bulk lifetime: 1.0 ms
Relative mass: 0.27; permittivity: 11.7
Thermal voltage: 25.85 mV
Diffusivity D: 28.44 cm2/s
S_eff, sparse law: 91.00 cm/s = 0.9100 m/s
S_eff with neighbours: 95.75 cm/s
S_eff, solved: 95.71 cm/s
Neighbour increase: 5.23 %
Recombination current density: 0.1534 mA/cm2
Current per hole: 95.9 nA
Mean thermal speed: 2.07e+07 cm/s
Mean free path 3D/v: 41.2 nm
Open area fraction: 0.1257 %
Area-weighted velocity estimate: 1.301e+04 cm/s
Its ratio to solved S_eff: 136
Change by thermal collection limit: -1.35 %
Diffusion length: 1686 um
Change by bulk recombination: 0.0031 %
Lateral mode left at far side: 4.3e-05
Injection ratio n_ext/doping: 1.0e-03
Rough mobility exponent in T: -2.4
Change of S_eff at 330 K: -12.5 %
Depletion width at 0.5 V bending: 254 nm
Depletion width / hole radius: 5.1 %
Debye length: 40.9 nm
Oxide charge (cm^-2); bending (mV); sheet length (um); S_eff change (%)
  5.0e+10; 39.6; 0.112; 4.5
  1.0e+11; 102.7; 1.022; 28.1
Oxide charge for sheet length = a (limit of few electrons): 1.27e+11 cm^-2
verified
```
